# Electron spin with one 29Si nucleus: exact levels and second-order shift: a program that tests the result

```python
# RESULT UNDER TEST
# H = g muB B Sz - gn muN B Iz + A S.I, with S = I = 1/2, has the levels
#   E1, E4 = A/4 +- (k-n)B/2,   E2, E3 = -A/4 +- R/2,
#   k = g muB, n = gn muN, D = (k+n)B, R = sqrt(D^2 + A^2).
# Electron resonances at fixed field: k B +- A/2 + (R-D)/2.
# Second-order shift: +A^2/(4D) in frequency at fixed field and
# -A^2/(4 k h nu) in field at fixed frequency nu.
# Energies are divided by h and held in MHz; fields are in mT.
# Hence k and n are in MHz/mT, and a = A/h is in MHz.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

h = sc.h
muB = sc.physical_constants["Bohr magneton"][0]
muN = sc.physical_constants["nuclear magneton"][0]
to_MHz_per_mT = 1e-9 / h

# Rough parameters of an E'-like centre in SiO2
g = 2.0005
g_n = -1.11
a = -1180.0
nu = 9500.0
B_levels = 340.0
k = g * muB * to_MHz_per_mT
n = g_n * muN * to_MHz_per_mT

# Spin operators, basis order ++, +-, -+, -- (electron, nucleus)
half = [np.array([[0, 1], [1, 0]], complex) / 2,
        np.array([[0, -1j], [1j, 0]], complex) / 2,
        np.array([[1, 0], [0, -1]], complex) / 2]
S = [np.kron(m, np.eye(2)) for m in half]
I = [np.kron(np.eye(2), m) for m in half]


def hamiltonian(B, a, n=n, T=0.0, phi=0.0, direction=(0, 0, 1)):
    """T: axial anisotropy in MHz; phi: angle of its axis to z."""
    u = np.array([np.sin(phi), 0.0, np.cos(phi)])
    tensor = (a - T) * np.eye(3) + 3 * T * np.outer(u, u)
    H = np.zeros((4, 4), complex)
    for i in range(3):
        H += direction[i] * B * (k * S[i] - n * I[i])
        for j in range(3):
            H += tensor[i, j] * S[i] @ I[j]
    return H


def spectrum(B, a, **kw):
    """Electron resonances (low, high) and strengths, numerically."""
    w, v = np.linalg.eigh(hamiltonian(B, a, **kw))
    up, low = v[:, 2:], v[:, :2]
    M = sum(abs(up.conj().T @ S[i] @ low) ** 2 for i in (0, 1)) / 2
    F = w[2:, None] - w[None, :2]
    if M[0, 0] + M[1, 1] > M[0, 1] + M[1, 0]:
        pairs = [(0, 0), (1, 1)]
    else:
        pairs = [(0, 1), (1, 0)]
    pairs.sort(key=lambda p: F[p])
    return np.array([F[p] for p in pairs]), [M[p] for p in pairs]


def numeric_fields(nu, a, **kw):
    """Fields (low, high) of the two resonances at frequency nu."""
    B0 = nu / k
    return np.array([
        brentq(lambda B: spectrum(B, a, **kw)[0][i] - nu,
               0.5 * B0, 1.5 * B0, xtol=1e-11, rtol=1e-13)
        for i in (1, 0)])


def level_formula(B, a, n):
    R = np.hypot((k + n) * B, a)
    return np.array([a / 4 + (k - n) * B / 2, -a / 4 + R / 2,
                     -a / 4 - R / 2, a / 4 - (k - n) * B / 2])


def field_formula(nu, a, sign, n):
    """Resonance field of the line with nuclear projection sign/2."""
    W = nu - sign * a / 2
    C = nu * (nu - sign * a)
    q = W * (k - n)
    return 2 * C / (q + np.sqrt(q * q + 4 * k * n * C))


# Levels and eigenstates, for both signs of a and of n
oblique = np.array([1.0, 2.0, 2.0]) / 3
for aa in (a, -a):
    for nn in (n, -n):
        for B in (0.0, 5.0, 42.0, 340.0, 1e5):
            E = level_formula(B, aa, nn)
            for d in ((0, 0, 1), oblique):
                Hd = hamiltonian(B, aa, n=nn, direction=d)
                assert np.allclose(np.linalg.eigvalsh(Hd), np.sort(E),
                                   rtol=0, atol=1e-6)
            H = hamiltonian(B, aa, n=nn)
            th = np.arctan2(aa, (k + nn) * B)
            c, s = np.cos(th / 2), np.sin(th / 2)
            states = [[1, 0, 0, 0], [0, c, s, 0],
                      [0, -s, c, 0], [0, 0, 0, 1]]
            for energy, vec in zip(E, states):
                vec = np.array(vec)
                assert np.max(abs(H @ vec - energy * vec)) < 1e-6

# Strengths, exact separation and bounds on the frequency shift
for aa in (a, -a):
    for B in (20.0, 100.0, 340.0):
        f, strength = spectrum(B, aa)
        D = (k + n) * B
        R = np.hypot(D, aa)
        assert np.allclose(strength, (1 + D / R) / 8, atol=1e-10)
        assert abs(f[1] - f[0] - abs(aa)) < 1e-8
        shift = f.mean() - k * B
        second = aa**2 / (4 * D)
        assert second - aa**4 / (16 * D**3) < shift < second

# Weak transitions: 1-2 and 3-4 share the strength sin^2(theta/2)/4
w, v = np.linalg.eigh(hamiltonian(B_levels, a))
D = (k + n) * B_levels
R = np.hypot(D, a)
weak = (1 - D / R) / 8
for i, j in ((2, 3), (0, 1)):
    assert abs(abs(v[:, i].conj() @ S[0] @ v[:, j])**2 - weak) < 1e-10

# The error of the second-order shift must fall as the fourth power of a
def remainder(aa):
    return (aa**2 / (4 * D)
            - (spectrum(B_levels, aa)[0].mean() - k * B_levels))


order_ratio = remainder(a) / remainder(a / 2)
assert abs(order_ratio - 16) < 0.2

# Zero-field limits, and loss of one line below |a|
assert np.allclose(spectrum(1e-4, a)[0], [0, abs(a)], atol=0.01)
upper = [spectrum(B, a)[0][1] for B in np.linspace(0.01, 500, 400)]
assert min(upper) > abs(a) and np.all(np.diff(upper) > 0)

# Resonance fields: root search on eigenvalues against closed forms
table = []
for f in (3000.0, nu, 34000.0):
    found = numeric_fields(f, a)
    closed = np.sort([field_formula(f, a, s, n) for s in (1, -1)])
    assert np.allclose(found, closed, rtol=0, atol=1e-7)
    assert np.allclose(found, numeric_fields(f, -a), atol=1e-7)
    x, B0 = abs(a) / f, f / k
    mid = B0 * (1 - x**2 / 2) / (1 - x**2 / 4)
    sep = B0 * x / (1 - x**2 / 4)
    assert abs(found.mean() - mid) < 1e-3 * B0 * x**2
    assert abs(np.diff(found)[0] - sep) < 1e-3 * B0 * x**2
    second = -a**2 / (4 * k * f)
    exact = found.mean() - B0
    assert abs(exact / second - 1) < x**2 / 2 + 1e-3
    table.append((f, found[0], found[1], exact, second))

# Recover g and |a| from the two numerically found fields
fields = numeric_fields(nu, a)
B0 = nu / k
middle, separation = fields.mean(), fields[1] - fields[0]
r = middle / separation
x_found = -r + np.sqrt(r * r + 2)
a_found = x_found * nu
B0_found = middle * (1 - x_found**2 / 4) / (1 - x_found**2 / 2)
g_found = nu / (muB * to_MHz_per_mT * B0_found)
assert abs(a_found / abs(a) - 1) < 1e-5
assert abs(g_found - g) < 1e-5
g_naive = nu / (muB * to_MHz_per_mT * middle)
a_naive = k * separation

# High-field crossing of the two upper levels
B_cross = a * (k - n) / (2 * k * n)
gap = np.diff(np.linalg.eigvalsh(hamiltonian(B_cross, a)))[2]
gap_before = np.diff(np.linalg.eigvalsh(
    hamiltonian(0.9 * B_cross, a)))[2]
assert gap < 1e-5 and gap_before > 1

# Neglected effects, from rough inputs
T_aniso = -60.0
delta_g = 0.001
spread_mT = 3.0
abundance = 0.047
temperature = 300.0
f_axis = spectrum(B_levels, a, T=T_aniso)[0]
perp = a - T_aniso
assert abs(np.diff(f_axis)[0] - abs(a + 2 * T_aniso)) < 1e-7
assert abs(f_axis.mean() - k * B_levels
           - (np.hypot(D, perp) - D) / 2) < 1e-7
assert np.allclose(spectrum(B_levels, a, phi=0.7)[0],
                   spectrum(B_levels, a)[0], atol=1e-8)
along = numeric_fields(nu, a, T=T_aniso)
across = numeric_fields(nu, a, T=T_aniso, phi=np.pi / 2)
da = spread_mT * k / 2
line_spread = abs(numeric_fields(nu, a + da)
                  - numeric_fields(nu, a - da))
no_nuclear = numeric_fields(nu, a, n=0.0)
thermal = h * nu * 1e6 / (sc.k * temperature)

E = level_formula(B_levels, a, n)
f, strength = spectrum(B_levels, a)
print(f"input g = {g:.4f}, g_n = {g_n:.2f} (no unit)")
print(f"input a = A/h = {a:.0f} MHz")
print(f"input microwave frequency = {nu:.0f} MHz")
print(f"k/h = {k:.5f} MHz/mT")
print(f"n/h = {n:.6f} MHz/mT")
print(f"field for level table = {B_levels:.0f} mT")
print(f"D/h = {D:.3f} MHz, R/h = {R:.3f} MHz")
for i, value in enumerate(E, 1):
    print(f"E{i}/h = {value:.3f} MHz")
print(f"mixing angle theta = {np.degrees(np.arctan2(a, D)):.3f} deg")
print(f"strong |<Sx>|^2 = {strength[0]:.6f} (no unit)")
print(f"weak |<Sx>|^2 = {weak:.6f} (no unit)")
print(f"resonances at this field = {f[0]:.3f}, {f[1]:.3f} MHz")
print(f"k B/h = {k * B_levels:.3f} MHz")
print(f"exact frequency shift = {f.mean() - k * B_levels:.4f} MHz")
print(f"second-order frequency shift = {a**2 / (4 * D):.4f} MHz")
print(f"remainder ratio on halving a = {order_ratio:.3f} (no unit)")
print(f"|x| = |a|/nu = {abs(a) / nu:.5f} (no unit)")
print(f"unsplit line B0 = {B0:.4f} mT")
print(f"exact line fields = {fields[0]:.4f}, {fields[1]:.4f} mT")
x = abs(a) / nu
print(f"second-order line fields = {B0 * (1 - x/2 - x*x/4):.4f}, "
      f"{B0 * (1 + x/2 - x*x/4):.4f} mT")
print(f"doublet midpoint = {middle:.4f} mT")
print(f"doublet separation = {separation:.4f} mT")
print(f"distances from B0: low {B0 - fields[0]:.4f}, "
      f"high {fields[1] - B0:.4f} mT")
for ff, b1, b2, ex, so in table:
    print(f"at {ff:.0f} MHz: lines {b1:.3f}, {b2:.3f} mT; "
          f"shift exact {ex:.4f}, 2nd order {so:.4f} mT")
print(f"naive g from midpoint = {g_naive:.5f} (no unit)")
print(f"naive g error = {g_naive - g:.5f} (no unit)")
print(f"naive |a| from separation = {a_naive:.3f} MHz")
print(f"recovered g = {g_found:.6f} (no unit)")
print(f"recovered |a| = {a_found:.4f} MHz")
print(f"upper-level crossing field = {B_cross / 1000:.2f} T")
print(f"rough anisotropy T/h = {T_aniso:.0f} MHz")
for name, b in (("along", along), ("across", across)):
    print(f"axis {name} field: separation {b[1] - b[0]:.3f}, "
          f"shift {b.mean() - B0:.4f} mT")
print(f"rough g anisotropy = {delta_g:.3f} (no unit)")
print(f"field spread from g anisotropy = {B0 * delta_g / g:.3f} mT")
print(f"rough full spread of A/(g muB) = {spread_mT:.1f} mT")
print(f"resulting line spreads: low {line_spread[0]:.3f}, "
      f"high {line_spread[1]:.3f} mT")
print(f"nuclear Zeeman effect on midpoint = "
      f"{middle - no_nuclear.mean():.2e} mT")
print(f"h nu/(kB T) at {temperature:.0f} K = {thermal:.5f} (no unit)")
print(f"rough 29Si abundance = {100 * abundance:.1f} %")
print(f"one satellite / unsplit line area = "
      f"{100 * abundance / 2 / (1 - abundance):.2f} %")
print("success")
```

Output:

```
input g = 2.0005, g_n = -1.11 (no unit)
input a = A/h = -1180 MHz
input microwave frequency = 9500 MHz
k/h = 27.99949 MHz/mT
n/h = -0.008461 MHz/mT
field for level table = 340 mT
D/h = 9516.949 MHz, R/h = 9589.824 MHz
E1/h = 4466.351 MHz
E2/h = 5089.912 MHz
E3/h = -4499.912 MHz
E4/h = -5056.351 MHz
mixing angle theta = -7.068 deg
strong |<Sx>|^2 = 0.249050 (no unit)
weak |<Sx>|^2 = 0.000950 (no unit)
resonances at this field = 8966.263, 10146.263 MHz
k B/h = 9519.826 MHz
exact frequency shift = 36.4373 MHz
second-order frequency shift = 36.5768 MHz
remainder ratio on halving a = 15.909 (no unit)
|x| = |a|/nu = 0.12421 (no unit)
unsplit line B0 = 339.2919 mT
exact line fields = 316.8244, 359.1312 mT
second-order line fields = 316.9114, 359.0551 mT
doublet midpoint = 337.9778 mT
doublet separation = 42.3069 mT
distances from B0: low 22.4676, high 19.8393 mT
at 3000 MHz: lines 80.913, 124.753 mT; shift exact -4.3121, 2nd order -4.1441 mT
at 9500 MHz: lines 316.824, 359.131 mT; shift exact -1.3141, 2nd order -1.3087 mT
at 34000 MHz: lines 1192.864, 1235.020 mT; shift exact -0.3659, 2nd order -0.3657 mT
naive g from midpoint = 2.00828 (no unit)
naive g error = 0.00778 (no unit)
naive |a| from separation = 1184.570 MHz
recovered g = 2.000502 (no unit)
recovered |a| = 1180.0027 MHz
upper-level crossing field = 69.75 T
rough anisotropy T/h = -60 MHz
axis along field: separation 46.592, shift -1.1849 mT
axis across field: separation 40.164, shift -1.3890 mT
rough g anisotropy = 0.001 (no unit)
field spread from g anisotropy = 0.170 mT
rough full spread of A/(g muB) = 3.0 mT
resulting line spreads: low 1.705, high 1.330 mT
nuclear Zeeman effect on midpoint = -3.96e-04 mT
h nu/(kB T) at 300 K = 0.00152 (no unit)
rough 29Si abundance = 4.7 %
one satellite / unsplit line area = 2.47 %
success
```
